**Exchange and the L3:L2 intensity ratio in a two-channel model**

For 2p⁶3d⁰ → 2p⁵3d¹ absorption with 2p spin-orbit splitting Δ and exchange K = (4/3)G¹(2p,3d), the ratio is (S + Δ/3 − K)/(S − Δ/3 + K), where S = √(Δ² − 2ΔK/3 + K²) is the line separation. The program diagonalizes all 60 particle-hole states, with Coulomb matrix elements from angular quadrature. It asserts that exchange alone gives two bright lines with the derived energies, intensities and signs of interference, and that the response function has the derived form. It also asserts the strong-exchange limit, the irrelevance of G³ to the dipole spectrum, and the first-order replacement of K by (4/3)G¹ − (3/10)F², where F² is the direct quadrupole integral. The radial solver is tested on a hydrogenic ion. For free Ca²⁺ in exchange-only LDA, with the 3d orbital of Sc²⁺ standing in for that of the core-excited ion, the output gives K/Δ = 0.99 and a ratio of 0.27 from exchange alone, 0.52 with F² included, and 3.88 with F² but no exchange. For divalent ions from Ca to Ni, Δ grows by a factor 4.7 and K by 2.3; the ratios printed for this series are mean-field estimates without F² or open-shell multiplets, and for the ions with a partly filled 3d shell they overstate the effect of exchange.

## Program and output

```python
"""Why the L3:L2 intensity ratio departs from 2:1 (2p6 3d0 -> 2p5 3d1).

Result under test: with 2p spin-orbit splitting Delta and exchange
K = (4/3) G1(2p,3d) acting on the dipole (singlet P) pair state, there are
two lines, separated by S = sqrt(Delta^2 - 2 Delta K/3 + K^2), and
  I(L3)/I(L2) = (S + Delta/3 - K) / (S - Delta/3 + K).
The direct Slater integral F2 changes K, to first order, into
K_eff = (4/3) G1 - (3/10) F2.
Independent road: diagonalization of all 60 particle-hole states with
Coulomb matrix elements from angular quadrature.
Radial functions: exchange-only LDA, spherical ions, hartree atomic units.
Energies of pair states are measured from the bare L3 edge.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh
from scipy.special import eval_legendre

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
ALPHA = constants.fine_structure

# ---------- 60 particle-hole states: real p and d orbitals times spin ------
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(12) / 12
ct, ph = [a.ravel() for a in np.meshgrid(cos_nodes, phi, indexing="ij")]
ang_weight = np.repeat(cos_weights, 12) * 2 * np.pi / 12
st = np.sqrt(1 - ct**2)
x, y, z = st * np.cos(ph), st * np.sin(ph), ct
directions = np.array([x, y, z])
p_orb = np.sqrt(3 / (4 * np.pi)) * directions
d_orb = np.sqrt(15 / (4 * np.pi)) * np.array(
    [x * y, y * z, z * x, (x**2 - y**2) / 2, (3 * z**2 - 1) / (2 * 3**0.5)])
cos_between = np.clip(directions.T @ directions, -1, 1)

dp = np.einsum("an,in,n->ain", d_orb, p_orb, ang_weight)
dd = np.einsum("an,bn,n->abn", d_orb, d_orb, ang_weight)
pp = np.einsum("in,jn,n->ijn", p_orb, p_orb, ang_weight)
one2, one5 = np.eye(2), np.eye(5)


def exchange_matrix(k):
    """Electron-hole exchange for unit G^k."""
    kernel = eval_legendre(k, cos_between)
    t = np.einsum("ain,nm,bjm->aijb", dp, kernel, dp, optimize=True)
    return np.einsum("aijb,st,uv->isatjubv", t, one2, one2).reshape(60, 60)


def direct_matrix(k):
    """Electron-hole attraction for unit F^k."""
    kernel = eval_legendre(k, cos_between)
    t = np.einsum("abn,nm,jim->abji", dd, kernel, pp, optimize=True)
    return -np.einsum("abji,su,tv->isatjubv", t, one2, one2).reshape(60, 60)


levi = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[a, b, c], levi[a, c, b] = 1, -1
spin = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]]) / 2
l_dot_s = np.einsum("kji,kus->juis", -1j * levi, spin)
hole_so = -np.einsum("juis,ab,tv->isatjubv", l_dot_s, one5, one2)
hole_so = hole_so.reshape(60, 60)
proj_half = (hole_so + 0.5 * np.eye(60)) / 1.5       # hole with j = 1/2
proj_three = np.eye(60) - proj_half                  # hole with j = 3/2
EX1, EX3, DIR2 = exchange_matrix(1), exchange_matrix(3), direct_matrix(2)

dipole = np.einsum("ain,n,st->isat", dp, z, one2).reshape(60)
dipole = dipole / np.linalg.norm(dipole)


def pair_hamiltonian(delta, g1, f2=0.0, g3=0.0):
    return delta * proj_half + g1 * EX1 + g3 * EX3 + f2 * DIR2


def bright_lines(hamiltonian):
    """Rows: energy, intensity, interference of the two hole channels."""
    energies, vectors = np.linalg.eigh(hamiltonian)
    amp3 = vectors.conj().T @ (proj_three @ dipole)
    amp2 = vectors.conj().T @ (proj_half @ dipole)
    rows = []
    for e, a3, a2 in zip(energies, amp3, amp2):
        item = np.array([abs(a3 + a2)**2, 2 * (np.conj(a3) * a2).real])
        if rows and abs(rows[-1][0] - e) < 1e-7:
            rows[-1][1:] += item
        else:
            rows.append(np.array([e, *item]))
    return np.array([row for row in rows if row[1] > 1e-10])


def numerical_ratio(hamiltonian):
    """All bright lines below the highest one, divided by the highest."""
    lines = bright_lines(hamiltonian)
    return lines[:-1, 1].sum() / lines[-1, 1]


def two_channel(delta, k):
    """Derived energies, intensities and ratio."""
    s = np.sqrt(delta**2 - 2 * delta * k / 3 + k**2)
    e = np.array([delta + k - s, delta + k + s]) / 2
    shift = (k - delta / 3) / s
    inten = np.array([1 - shift, 1 + shift]) / 2
    return e, inten, (s + delta / 3 - k) / (s - delta / 3 + k), s


# statistical weights and the exchange energy of the bright state
weight_three = (dipole @ proj_three @ dipole).real
exchange_factor = dipole @ EX1 @ dipole
assert np.isclose(weight_three, 2 / 3, atol=1e-12)
assert np.isclose(exchange_factor, 4 / 3, atol=1e-12)
assert np.allclose(EX1 @ dipole, exchange_factor * dipole, atol=1e-12)

# two lines only, their positions, intensities and interference
for k_test in (0.1, 1 / 3, 0.7, 1.0, 2.5):
    found = bright_lines(pair_hamiltonian(1.0, 0.75 * k_test))
    e_formula, i_formula, r_formula, _ = two_channel(1.0, k_test)
    assert len(found) == 2
    assert np.allclose(found[:, 0], e_formula, atol=1e-10)
    assert np.allclose(found[:, 1], i_formula, atol=1e-10)
    assert np.isclose(found[0, 1] / found[1, 1], r_formula, atol=1e-9)
    assert found[0, 2] < 0 < found[1, 2]
assert np.isclose(numerical_ratio(pair_hamiltonian(1.0, 0.25)), 1, atol=1e-9)

# strong-exchange limit; corrections are of relative order Delta/K
strong = bright_lines(pair_hamiltonian(1.0, 0.75 * 300))
assert np.isclose(strong[0, 1] * 300**2, 2 / 9, rtol=0.02)

# response function against the resolvent of the 60-state problem
for freq in (0.4 + 0.2j, 1.3 + 0.1j, -0.5 + 0.3j):
    k_test = 0.8
    resolvent = dipole @ np.linalg.solve(
        freq * np.eye(60) - pair_hamiltonian(1.0, 0.75 * k_test), dipole)
    bare = (2 / 3) / freq + (1 / 3) / (freq - 1)
    assert np.isclose(resolvent, bare / (1 - k_test * bare), atol=1e-10)

# G3 has no influence on the dipole spectrum, also with F2 present
without_g3 = bright_lines(pair_hamiltonian(1.0, 0.6, 0.9, 0.0))
with_g3 = bright_lines(pair_hamiltonian(1.0, 0.6, 0.9, 0.47))
assert without_g3.shape == with_g3.shape == (3, 3)
assert np.allclose(without_g3, with_g3, atol=1e-9)

# first-order slope of the ratio, with exchange and direct term separately
for g1_test, f2_test in ((0.002, 0.0), (0.0, 0.003), (0.002, 0.003)):
    slope = (numerical_ratio(pair_hamiltonian(1.0, g1_test, f2_test))
             - numerical_ratio(pair_hamiltonian(1.0, -g1_test, -f2_test))) / 2
    k_eff_test = 4 * g1_test / 3 - 0.3 * f2_test
    assert np.isclose(slope, -4 * k_eff_test, rtol=1e-3)

# ---------- radial functions: Gaussian basis on a logarithmic grid ---------
log_r = np.linspace(np.log(1e-6), np.log(40.0), 1800)
step = log_r[1] - log_r[0]
r = np.exp(log_r)
w = r * step
exponents = 0.03 * 2.2**np.arange(21)
BASIS = {}
for l in range(3):
    u = r**(l + 1) * np.exp(-exponents[:, None] * r**2)
    u /= np.sqrt((u**2 * w).sum(axis=1))[:, None]
    du = ((l + 1) / r - 2 * exponents[:, None] * r) * u
    kinetic = 0.5 * (du * w) @ du.T + 0.5 * l * (l + 1) * (u * w / r**2) @ u.T
    BASIS[l] = (u, kinetic, (u * w) @ u.T)


def radial_orbitals(l, potential):
    u, kinetic, overlap = BASIS[l]
    energy, coef = eigh(kinetic + (u * w * potential) @ u.T, overlap)
    return energy, coef.T @ u


def multipole_potential(source, k):
    inner = cumulative_trapezoid(source * r**(k + 1), dx=step, initial=0)
    outer = cumulative_trapezoid(source * r**(-k), dx=step, initial=0)
    return inner / r**(k + 1) + r**k * (outer[-1] - outer)


def slater_integral(source1, source2, k):
    return (source1 * multipole_potential(source2, k) * w).sum()


def spin_orbit_constant(orbital, potential):
    dv_dr = np.gradient(potential, step) / r
    return 0.5 * ALPHA**2 * (orbital**2 * dv_dr / r * w).sum()


def solve_ion(nuclear_charge, n_3d):
    """Self-consistent 2p, 3d and potential; 18 core electrons plus 3d^n."""
    screened = (nuclear_charge - 3) / (1 + nuclear_charge**(1 / 3) * r)**2
    v = -(3 + screened) / r
    previous = np.zeros(6)
    for _ in range(400):
        (es, us), (ep, up), (ed, ud) = [radial_orbitals(l, v) for l in range(3)]
        current = np.concatenate([es[:3], ep[:2], ed[:1]])
        if np.abs(current - previous).max() < 1e-8:
            return up[0], ud[0], v
        previous = current
        shell = (2 * (us[:3]**2).sum(axis=0) + 6 * (up[:2]**2).sum(axis=0)
                 + n_3d * ud[0]**2)
        v_x = -np.cbrt(3 * shell / (4 * np.pi * r**2) / np.pi)
        v_new = -nuclear_charge / r + multipole_potential(shell, 0) + v_x
        v = 0.7 * v + 0.3 * v_new
    raise AssertionError("self-consistent field did not converge")


# solver tests on the hydrogenic ion of charge 20
v_h = -20 / r
e_s, u_s = radial_orbitals(0, v_h)
e_p, u_p = radial_orbitals(1, v_h)
e_d, u_d = radial_orbitals(2, v_h)
assert np.isclose(e_p[0], -50, rtol=1e-4)
assert np.isclose(spin_orbit_constant(u_p[0], v_h), ALPHA**2 * 20**4 / 48,
                  rtol=1e-3)
assert np.isclose(slater_integral(u_s[0]**2, u_s[0]**2, 0), 12.5, rtol=1e-3)
q, t = sp.symbols("q t", positive=True)
pair = (q**2 * sp.exp(-q / 2) / sp.sqrt(24)
        * 4 * q**3 * sp.exp(-q / 3) / (81 * sp.sqrt(30)))
inside = sp.integrate(sp.expand(pair.subs(q, t) * t), (t, 0, q))
g1_exact = 2 * sp.integrate(sp.expand(sp.powsimp(sp.expand(
    pair * inside / q**2))), (q, 0, sp.oo))
g1_grid = slater_integral(u_p[0] * u_d[0], u_p[0] * u_d[0], 1)
assert np.isclose(g1_grid, 20 * float(g1_exact), rtol=1e-3)

# ---------- real ions: 2p from M2+, 3d from the next element's 2+ ion ------
series = []
for symbol, charge in (("Ca", 20), ("Ti", 22), ("Cr", 24), ("Fe", 26),
                       ("Ni", 28)):
    n_d = charge - 20
    u2p, _, v_ion = solve_ion(charge, n_d)
    _, u3d, _ = solve_ion(charge + 1, n_d + 1)
    zeta = spin_orbit_constant(u2p, v_ion) * HARTREE_EV
    g1 = slater_integral(u2p * u3d, u2p * u3d, 1) * HARTREE_EV
    f2 = slater_integral(u2p**2, u3d**2, 2) * HARTREE_EV
    series.append((symbol, n_d, zeta, 1.5 * zeta, g1, f2))
delta_growth = series[-1][3] / series[0][3]
k_growth = series[-1][4] / series[0][4]
assert delta_growth > k_growth > 0

_, _, zeta, delta, g1, f2 = series[0]
k_ca = 4 * g1 / 3
k_eff = k_ca - 0.3 * f2
e_two, i_two, r_two, s_two = two_channel(delta, k_ca)
exchange_only = bright_lines(pair_hamiltonian(delta, g1))
assert np.allclose(exchange_only[:, 0], e_two, atol=1e-8)
assert np.allclose(exchange_only[:, 1], i_two, atol=1e-8)
full_lines = bright_lines(pair_hamiltonian(delta, g1, f2))
matrix = np.array([[2 * k_ca / 3, 2**0.5 * k_ca / 3],
                   [2**0.5 * k_ca / 3, delta + k_ca / 3]])
_, states = np.linalg.eigh(matrix)

print("2p3/2 share of the bright state:", f"{weight_three:.4f}")
print("Exchange energy of bright state / G1:", f"{exchange_factor:.4f}")
print("Exchange-only model, 60-state diagonalization:")
for k_test in (0.0, 0.1, 0.2, 1 / 3, 0.5, 1.0, 2.0):
    ham = pair_hamiltonian(1.0, 0.75 * k_test)
    print(f"  K/Delta = {k_test:.3f}: L3/L2 = {numerical_ratio(ham):.4f}")
print("Free Ca2+, 2p6 -> 2p5 3d1:")
print(f"  2p spin-orbit constant zeta = {zeta:.3f} eV")
print(f"  splitting Delta = {delta:.3f} eV")
print(f"  G1(2p,3d) = {g1:.3f} eV")
print(f"  F2(2p,3d) = {f2:.3f} eV")
print(f"  K = {k_ca:.3f} eV, K/Delta = {k_ca / delta:.3f}")
print("  two-channel matrix (eV):", np.array2string(matrix[0], precision=3),
      np.array2string(matrix[1], precision=3))
for label, n in (("lower", 0), ("upper", 1)):
    parts = states[:, n] * np.sqrt([2 / 3, 1 / 3])
    parts = parts * np.sign(parts[np.argmax(np.abs(parts))])
    print(f"  {label} line: energy {e_two[n]:.3f} eV, "
          f"intensity {i_two[n]:.4f}")
    print(f"    amplitude via 2p3/2 {parts[0]:+.4f}, "
          f"via 2p1/2 {parts[1]:+.4f}")
print(f"  line separation S = {s_two:.3f} eV")
print(f"  two-channel L3/L2 = {r_two:.4f}")
print("  With F2 included, all J = 1 lines:")
for energy, intensity, _ in full_lines:
    print(f"    energy {energy:.3f} eV, intensity {intensity:.4f}")
full_ratio = numerical_ratio(pair_hamiltonian(delta, g1, f2))
direct_ratio = numerical_ratio(pair_hamiltonian(delta, 0.0, f2))
print(f"  L3/L2 with exchange and F2 = {full_ratio:.4f}")
print(f"  L3/L2 with F2 but no exchange = {direct_ratio:.4f}")
print(f"  K_eff = {k_eff:.3f} eV, K_eff/Delta = {k_eff / delta:.3f}")
print(f"  two-channel L3/L2 with K_eff = {two_channel(delta, k_eff)[2]:.4f}")
print("Divalent free ions (h = empty fraction of 3d shell);")
print("ratio = mean-field two-channel estimate with h*K, no multiplets:")
for symbol, n_d, _, dl, g, _ in series:
    k, h = 4 * g / 3, 1 - n_d / 10
    print(f"  {symbol}2+ 3d{n_d}: Delta {dl:.2f} eV, K {k:.2f} eV, "
          f"K/Delta {k / dl:.3f},")
    print(f"    h {h:.1f}, hK/Delta {h * k / dl:.3f}, "
          f"ratio {two_channel(dl, h * k)[2]:.3f}")
print(f"Growth Ca to Ni: Delta x {delta_growth:.2f}, K x {k_growth:.2f}")
print("all tests passed")
```

Printed output:

```
2p3/2 share of the bright state: 0.6667
Exchange energy of bright state / G1: 1.3333
Exchange-only model, 60-state diagonalization:
  K/Delta = 0.000: L3/L2 = 2.0000
  K/Delta = 0.100: L3/L2 = 1.6324
  K/Delta = 0.200: L3/L2 = 1.3257
  K/Delta = 0.333: L3/L2 = 1.0000
  K/Delta = 0.500: L3/L2 = 0.7035
  K/Delta = 1.000: L3/L2 = 0.2679
  K/Delta = 2.000: L3/L2 = 0.0693
Free Ca2+, 2p6 -> 2p5 3d1:
  2p spin-orbit constant zeta = 2.422 eV
  splitting Delta = 3.633 eV
  G1(2p,3d) = 2.691 eV
  F2(2p,3d) = 3.794 eV
  K = 3.589 eV, K/Delta = 0.988
  two-channel matrix (eV): [2.392 1.692] [1.692 4.829]
  lower line: energy 1.526 eV, intensity 0.2149
    amplitude via 2p3/2 +0.7267, via 2p1/2 -0.2632
  upper line: energy 5.695 eV, intensity 0.7851
    amplitude via 2p3/2 +0.3722, via 2p1/2 +0.5139
  line separation S = 4.169 eV
  two-channel L3/L2 = 0.2737
  With F2 included, all J = 1 lines:
    energy -0.539 eV, intensity 0.0078
    energy 1.734 eV, intensity 0.3345
    energy 5.268 eV, intensity 0.6577
  L3/L2 with exchange and F2 = 0.5204
  L3/L2 with F2 but no exchange = 3.8819
  K_eff = 2.450 eV, K_eff/Delta = 0.674
  two-channel L3/L2 with K_eff = 0.4923
Divalent free ions (h = empty fraction of 3d shell);
ratio = mean-field two-channel estimate with h*K, no multiplets:
  Ca2+ 3d0: Delta 3.63 eV, K 3.59 eV, K/Delta 0.988,
    h 1.0, hK/Delta 0.988, ratio 0.274
  Ti2+ 3d2: Delta 5.68 eV, K 4.85 eV, K/Delta 0.855,
    h 0.8, hK/Delta 0.684, ratio 0.483
  Cr2+ 3d4: Delta 8.48 eV, K 6.05 eV, K/Delta 0.713,
    h 0.6, hK/Delta 0.428, ratio 0.818
  Fe2+ 3d6: Delta 12.20 eV, K 7.19 eV, K/Delta 0.589,
    h 0.4, hK/Delta 0.236, ratio 1.230
  Ni2+ 3d8: Delta 17.03 eV, K 8.30 eV, K/Delta 0.487,
    h 0.2, hK/Delta 0.097, ratio 1.641
Growth Ca to Ni: Delta x 4.69, K x 2.31
all tests passed
```
